# Transmission-Line Resistance of a Planar Contact and Its Transfer Length: a program that tests the result

```python
"""Contact resistance of a planar contact on a thin conducting layer.

Result under test: R = sqrt(Rs*rho_c)/W * coth(L/LT), LT = sqrt(rho_c/Rs).
  Rs     sheet resistance of the layer under the metal (ohm per square)
  rho_c  specific contact resistivity of the interface (ohm um^2 inside)
  W, L   contact width and length (um); current enters the layer at x = 0
  R      layer potential at x = 0, relative to the metal, per unit current
Independent roads: resistor ladders and a two-dimensional layer solution.
Example: alloyed contact on n-type GaAs, rough typical parameters.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solveh_banded
from scipy.sparse import bmat, diags, identity, kron
from scipy.sparse.linalg import spsolve

# Rough typical inputs
density_cm3 = 1.0e18
mobility_cm2 = 2500.0
thickness = 0.2              # um
rho_c_cm2 = 1.0e-6           # ohm cm^2
W = 100.0                    # um
current = 1.0e-3             # A
temperature = 300.0          # K
hot_temperature = 358.0      # K
alloy_depth = 0.05           # um of layer lost under the metal
metal_resistivity = 2.4e-6   # ohm cm
metal_thickness = 0.2        # um
mass_ratio = 0.067           # effective mass / electron mass

Rs = 1 / (const.e * density_cm3 * mobility_cm2 * thickness * 1e-4)
rho_c = rho_c_cm2 * 1e8
LT = np.sqrt(rho_c / Rs)
R_floor = np.sqrt(Rs * rho_c) / W
Rm = metal_resistivity / (metal_thickness * 1e-4)


def contact_formula(length, sheet=Rs, interface=rho_c):
    transfer = np.sqrt(interface / sheet)
    return np.sqrt(sheet * interface) / W / np.tanh(length / transfer)


def ladder(length, cells=6000):
    """Unit current into a ladder of layer and interface resistors."""
    h = length / cells
    g_layer = W / (Rs * h)
    g_interface = np.full(cells + 1, W * h / rho_c)
    g_interface[[0, -1]] /= 2
    diagonal = g_interface + 2 * g_layer
    diagonal[[0, -1]] -= g_layer
    bands = np.zeros((2, cells + 1))
    bands[0, 1:] = -g_layer
    bands[1] = diagonal
    source = np.zeros(cells + 1)
    source[0] = 1.0
    V = solveh_banded(bands, source)
    layer_current = g_layer * (V[:-1] - V[1:])
    midpoints = (np.arange(cells) + 0.5) * h
    interface_power = np.sum(g_interface * V**2)
    return V[0], midpoints, layer_current, interface_power


def chain_matrix(n):
    """Unit-conductance chain of n nodes with free ends."""
    d = np.full(n, 2.0)
    d[[0, -1]] = 1.0
    return diags([-np.ones(n - 1), d, -np.ones(n - 1)], [-1, 0, 1])


def resistive_metal(length, h=0.01):
    """Layer and metal both resistive; metal grounded at its far end."""
    cells = int(round(length / h))
    n = cells + 1
    g = np.full(n, W * h / rho_c)
    g[[0, -1]] /= 2
    G = diags(g)
    chain = chain_matrix(n)
    matrix = bmat([[W / (Rs * h) * chain + G, -G],
                   [-G, W / (Rm * h) * chain + G]]).tocsr()
    matrix = matrix[:-1, :-1].tocsc()     # last metal node is at zero
    source = np.zeros(2 * n - 1)
    source[0] = 1.0
    return spsolve(matrix, source)[0]


def layer_2d(depth, length, ny=20):
    """Finite-volume potential in a layer of given depth, same Rs."""
    h = depth / ny
    n_lead = 3 * ny
    n_contact = int(round(length / h))
    nx = n_lead + n_contact
    bulk = Rs * depth
    top = np.zeros((nx, ny))
    top[n_lead:, 0] = W * h / (rho_c + bulk * h / 2)
    matrix = W / bulk * (kron(chain_matrix(nx), identity(ny))
                         + kron(identity(nx), chain_matrix(ny)))
    matrix = (matrix + diags(top.ravel())).tocsc()
    source = np.zeros((nx, ny))
    source[0] = 1.0 / ny
    V = spsolve(matrix, source.ravel()).reshape(nx, ny)
    return V[0].mean() + Rs * h / 2 / W - Rs * n_lead * h / W


# Ladder against the closed forms, from short to long contacts
worst_R = worst_I = worst_P = 0.0
for u in (0.1, 0.5, 1.0, 2.0, 4.0, 8.0):
    R, x, I, P = ladder(u * LT)
    worst_R = max(worst_R, abs(R / contact_formula(u * LT) - 1))
    I_formula = np.sinh(u - x / LT) / np.sinh(u)
    worst_I = max(worst_I, np.max(np.abs(I - I_formula)))
    worst_P = max(worst_P, abs(P / R - 0.5 - u / np.sinh(2 * u)))
assert worst_R < 1e-5 and worst_I < 1e-5 and worst_P < 1e-5

# Short contact: two-term law holds, the area law alone is visibly off
u_short = 0.3
R_short = ladder(u_short * LT)[0]
area_short = rho_c / (W * u_short * LT)
two_terms = area_short + Rs * u_short * LT / (3 * W)
assert abs(two_terms / R_short - 1) < u_short**4 / 40
assert R_short / area_short - 1 > 0.02

# Long contact: remaining gain, and the length for a 1 % excess
R3, x3, I3, P3 = ladder(3 * LT)
R6 = ladder(6 * LT)[0]
R_long, x_long, I_long, P_long = ladder(12 * LT)
assert abs((1 - R_long / R3) - 2 / (np.exp(6) + 1)) < 1e-5
L_one_percent = 0.5 * np.log(1 + 2 / 0.01) * LT
assert abs(ladder(L_one_percent)[0] / R_long - 1.01) < 1e-5
first_LT_share = 1 - np.interp(LT, x_long, I_long)
assert abs(first_LT_share - (1 - np.exp(-1))) < 1e-5

# Finite layer thickness at two depths, contact 5 um long
L_test = 5.0
shift_2d = {}
for depth in (thickness, 2 * thickness):
    R2d = layer_2d(depth, L_test)
    corrected = contact_formula(L_test, interface=rho_c + Rs * depth**2 / 3)
    shift_2d[depth] = (R2d / contact_formula(L_test) - 1,
                       corrected / contact_formula(L_test) - 1)
    # the next correction is of third order in depth/LT
    assert abs(R2d / corrected - 1) < 0.1 * (depth / LT)**3

# Resistive metal: growth rate at great length
R_metal = {length: resistive_metal(length) for length in (5.0, 25.0, 50.0)}
slope = (R_metal[50.0] - R_metal[25.0]) / 25.0
slope_formula = Rs * Rm / ((Rs + Rm) * W)
assert abs(slope / slope_formula - 1) < 1e-3
assert R_metal[50.0] > R_metal[25.0] > R_metal[5.0]

# Sizes of other neglected effects
base = contact_formula(L_test)
alloy_sheet = Rs * thickness / (thickness - alloy_depth)
alloy_shift = contact_formula(L_test, sheet=alloy_sheet) / base - 1
hot_sheet = Rs * hot_temperature / temperature   # mobility ~ 1/T, rough
hot_shift = contact_formula(L_test, sheet=hot_sheet) / base - 1
front_voltage = current * base
thermal_voltage = const.k * temperature / const.e
ratio = front_voltage / thermal_voltage
nonlinearity = np.sinh(ratio) / ratio - 1
edge_field = current * Rs / (W * 1e-4)
k_fermi = (3 * np.pi**2 * density_cm3 * 1e6)**(1 / 3)
# v_F * tau: the effective mass cancels in the mean free path
mass = mass_ratio * const.m_e
v_fermi = const.hbar * k_fermi / mass
free_path = v_fermi * mobility_cm2 * 1e-4 * mass / const.e * 1e9

print(f"electron density: {density_cm3:.1e} cm^-3")
print(f"mobility: {mobility_cm2:.0f} cm2/Vs")
print(f"layer thickness: {thickness*1e3:.0f} nm")
print(f"contact resistivity: {rho_c_cm2:.1e} ohm cm2")
print(f"width: {W:.0f} um; current: {current*1e3:.1f} mA")
print(f"sheet resistance Rs: {Rs:.2f} ohm/sq")
print(f"transfer length LT: {LT*1e3:.1f} nm")
print(f"floor R_inf: {R_floor:.4f} ohm")
print(f"floor times width: {R_floor*W*1e-3:.4f} ohm mm")
print("L (um) | L/LT | R (ohm) | above floor (%) | area law (ohm)")
for length in (0.5, 1.0, 2.0, 3.0, 5.0, 10.0, 20.0):
    value = contact_formula(length)
    print(f"{length:5.1f} | {length/LT:6.3f} | {value:.4f} | "
          f"{100*(value/R_floor-1):.2g} | {rho_c/(W*length):.4f}")
for u in (1, 2, 3):
    print(f"L = {u} LT: above floor {100*(1/np.tanh(u)-1):.2f} %, "
          f"largest gain left {100*(1-np.tanh(u)):.2f} %")
print(f"ladder, 3 LT to 6 LT: R falls by {100*(1-R6/R3):.3f} %")
print(f"length for 1 % above floor: {L_one_percent:.3f} um"
      f" = {L_one_percent/LT:.3f} LT")
print(f"long contact, current share in first LT: {100*first_LT_share:.1f} %")
print(f"interface power share, L = 3 LT: {100*P3/R3:.2f} %")
print(f"interface power share, L = 12 LT: {100*P_long/R_long:.2f} %")
print(f"short test L/LT = {u_short}: ladder {R_short:.4f} ohm")
print(f"  area law {area_short:.4f}, two terms {two_terms:.4f} ohm")
print(f"ladder vs formula, worst relative error in R: {worst_R:.1e}")
print(f"neglected effects, L = {L_test:.0f} um unless stated:")
for depth, (full, estimate) in shift_2d.items():
    print(f"  thickness {depth*1e3:.0f} nm: 2D {100*full:+.3f} %, "
          f"estimate {100*estimate:+.3f} %")
print(f"  metal: {metal_resistivity:.1e} ohm cm, "
      f"{metal_thickness*1e3:.0f} nm, {Rm:.3f} ohm/sq")
for length, value in R_metal.items():
    print(f"  R with resistive metal, L = {length:.0f} um: {value:.4f} ohm")
print(f"  metal growth rate: {slope*1e3:.4f} mohm/um")
print(f"  alloy depth {alloy_depth*1e3:.0f} nm: R {100*alloy_shift:+.1f} %")
print(f"  {hot_temperature:.0f} K, mobility as 1/T: R {100*hot_shift:+.1f} %")
print(f"  front voltage: {front_voltage*1e3:.3f} mV")
print(f"  thermal voltage at {temperature:.0f} K: {thermal_voltage*1e3:.2f} mV")
print(f"  sinh interface, current excess: {100*nonlinearity:.3f} %")
print(f"  lateral field at edge, mean over depth: {edge_field:.1f} V/cm")
print(f"  mean free path: {free_path:.1f} nm"
      f" = {free_path/(LT*1e3):.3f} LT")
print("done: every assertion held")
```

Output:

```
electron density: 1.0e+18 cm^-3
mobility: 2500 cm2/Vs
layer thickness: 200 nm
contact resistivity: 1.0e-06 ohm cm2
width: 100 um; current: 1.0 mA
sheet resistance Rs: 124.83 ohm/sq
transfer length LT: 895.0 nm
floor R_inf: 1.1173 ohm
floor times width: 0.1117 ohm mm
L (um) | L/LT | R (ohm) | above floor (%) | area law (ohm)
  0.5 |  0.559 | 2.2038 | 97 | 2.0000
  1.0 |  1.117 | 1.3851 | 24 | 1.0000
  2.0 |  2.235 | 1.1432 | 2.3 | 0.5000
  3.0 |  3.352 | 1.1200 | 0.25 | 0.3333
  5.0 |  5.586 | 1.1173 | 0.0028 | 0.2000
 10.0 | 11.173 | 1.1173 | 3.9e-08 | 0.1000
 20.0 | 22.345 | 1.1173 | 0 | 0.0500
L = 1 LT: above floor 31.30 %, largest gain left 23.84 %
L = 2 LT: above floor 3.73 %, largest gain left 3.60 %
L = 3 LT: above floor 0.50 %, largest gain left 0.49 %
ladder, 3 LT to 6 LT: R falls by 0.493 %
length for 1 % above floor: 2.373 um = 2.652 LT
long contact, current share in first LT: 63.2 %
interface power share, L = 3 LT: 51.49 %
interface power share, L = 12 LT: 50.00 %
short test L/LT = 0.3: ladder 3.8353 ohm
  area law 3.7242, two terms 3.8360 ohm
ladder vs formula, worst relative error in R: 2.2e-07
neglected effects, L = 5 um unless stated:
  thickness 200 nm: 2D +0.792 %, estimate +0.829 %
  thickness 400 nm: 2D +2.999 %, estimate +3.276 %
  metal: 2.4e-06 ohm cm, 200 nm, 0.120 ohm/sq
  R with resistive metal, L = 5 um: 1.1217 ohm
  R with resistive metal, L = 25 um: 1.1456 ohm
  R with resistive metal, L = 50 um: 1.1756 ohm
  metal growth rate: 1.1988 mohm/um
  alloy depth 50 nm: R +15.5 %
  358 K, mobility as 1/T: R +9.2 %
  front voltage: 1.117 mV
  thermal voltage at 300 K: 25.85 mV
  sinh interface, current excess: 0.031 %
  lateral field at edge, mean over depth: 12.5 V/cm
  mean free path: 50.9 nm = 0.057 LT
done: every assertion held
```
